# s-vectors and G elements for bond stretching and angle bending

## Conventions and premises

Three atoms $a=1,2,3$ are treated as classical point masses $m_a$ at positions $\mathbf R_a$, and $\mu_a=1/m_a$ is the reciprocal mass of atom $a$. Atom 2 is the apex, bonded to atoms 1 and 3. Both bond vectors point away from the apex:

$$\mathbf r_1=\mathbf R_1-\mathbf R_2=r_1\mathbf e_1,\qquad \mathbf r_3=\mathbf R_3-\mathbf R_2=r_3\mathbf e_3 .$$

Here $\mathbf e_1$ and $\mathbf e_3$ are unit vectors, and the bond angle is defined by $\cos\phi=\mathbf e_1\cdot\mathbf e_3$. The unit is bent, $0<\phi<\pi$, so $\sin\phi>0$. Angles in formulas are in radians.

Let $\boldsymbol\rho_a$ be the displacement of atom $a$ from equilibrium. For each internal coordinate $q_t$ (one of $r_1$, $r_3$, $\phi$), the part of its change that is linear in the displacements is

$$S_t=\sum_a \mathbf s_{ta}\cdot\boldsymbol\rho_a,\qquad \mathbf s_{ta}=\nabla_a q_t\ \text{at equilibrium}. \tag{1}$$

This defines Wilson's **s-vectors**. As a gradient, $\mathbf s_{ta}$ points in the direction in which a displacement of atom $a$ increases $q_t$ fastest, and its length is that rate of increase. The symbol $\Delta$ denotes a first-order change, so the column of coordinates is $S=(\Delta r_1,\Delta r_3,\Delta\phi)^T$. Lengths, angles and unit vectors in coefficients take their equilibrium values.

No external forces act. The potential energy is a function of the three internal coordinates, has a minimum at equilibrium and is kept to second order in the displacements:

$$V=\tfrac12 S^TFS .$$

The force-constant matrix $F$ is symmetric and is taken to be positive definite.

## Problem 1. Stretching a bond

*Find the s-vectors of $r_1$ and $r_3$, and the first-order change of the unit vector $\mathbf e_1$.*

**Solution.** The bond vector $\mathbf r_1$ changes by $\boldsymbol\delta_1=\boldsymbol\rho_1-\boldsymbol\rho_2$. Differentiating $r_1^2=\mathbf r_1\cdot\mathbf r_1$ gives $2r_1\Delta r_1=2\mathbf r_1\cdot\boldsymbol\delta_1$, or

$$\Delta r_1=\mathbf e_1\cdot(\boldsymbol\rho_1-\boldsymbol\rho_2).$$

The second bond is treated in the same way with $\boldsymbol\delta_3=\boldsymbol\rho_3-\boldsymbol\rho_2$. Comparison with (1) gives

$$\begin{aligned}\mathbf s_{r_1,1}&=\mathbf e_1, & \mathbf s_{r_1,2}&=-\mathbf e_1, & \mathbf s_{r_1,3}&=\mathbf 0,\\ \mathbf s_{r_3,1}&=\mathbf 0, & \mathbf s_{r_3,2}&=-\mathbf e_3, & \mathbf s_{r_3,3}&=\mathbf e_3 .\end{aligned} \tag{2}$$

A stretch therefore has a unit vector at each end of its bond, pointing away from the other end.

The quotient rule applied to $\mathbf e_1=\mathbf r_1/r_1$ gives

$$\Delta\mathbf e_1=\frac{\boldsymbol\delta_1-\mathbf e_1(\mathbf e_1\cdot\boldsymbol\delta_1)}{r_1}, \tag{3}$$

and $\Delta\mathbf e_3$ follows on replacing the index 1 by 3. The component of $\boldsymbol\delta_1$ along the bond changes its length, and the component perpendicular to the bond changes its direction.

## Problem 2. Bending the angle

*Find the three s-vectors of $\phi$, abbreviated $\mathbf s_a=\mathbf s_{\phi a}$. Determine their scalar products and the directions of $\mathbf s_1$ and $\mathbf s_3$.*

**Solution.** Differentiating $\cos\phi=\mathbf e_1\cdot\mathbf e_3$ gives

$$-\sin\phi\,\Delta\phi=\mathbf e_3\cdot\Delta\mathbf e_1+\mathbf e_1\cdot\Delta\mathbf e_3 .$$

Insert (3) and its counterpart for the second bond:

$$-\sin\phi\,\Delta\phi=\frac{(\mathbf e_3-\mathbf e_1\cos\phi)\cdot\boldsymbol\delta_1}{r_1}+\frac{(\mathbf e_1-\mathbf e_3\cos\phi)\cdot\boldsymbol\delta_3}{r_3}.$$

Division by $-\sin\phi$ is allowed because the unit is bent. The displacement $\boldsymbol\rho_1$ occurs in $\boldsymbol\delta_1$, the displacement $\boldsymbol\rho_3$ occurs in $\boldsymbol\delta_3$, and $\boldsymbol\rho_2$ occurs in both with a minus sign. Collecting the coefficients gives

$$\boxed{\mathbf s_1=\frac{\mathbf e_1\cos\phi-\mathbf e_3}{r_1\sin\phi},\quad \mathbf s_3=\frac{\mathbf e_3\cos\phi-\mathbf e_1}{r_3\sin\phi},\quad \mathbf s_2=-\mathbf s_1-\mathbf s_3} \tag{4}$$

The numerator of $\mathbf s_1$ has the scalar product $\cos\phi-\cos\phi=0$ with $\mathbf e_1$, and $\cos^2\phi-1=-\sin^2\phi$ with $\mathbf e_3$. The same holds for $\mathbf s_3$ with the indices exchanged, so

$$\mathbf e_1\cdot\mathbf s_1=\mathbf e_3\cdot\mathbf s_3=0,\qquad \mathbf e_3\cdot\mathbf s_1=-\frac{\sin\phi}{r_1},\qquad \mathbf e_1\cdot\mathbf s_3=-\frac{\sin\phi}{r_3}. \tag{5}$$

The square of either numerator is $\cos^2\phi-2\cos^2\phi+1=\sin^2\phi$. The product of the two numerators is $\cos^3\phi-\cos\phi=-\cos\phi\sin^2\phi$. Hence

$$\mathbf s_1\cdot\mathbf s_1=\frac1{r_1^2},\qquad \mathbf s_3\cdot\mathbf s_3=\frac1{r_3^2},\qquad \mathbf s_1\cdot\mathbf s_3=-\frac{\cos\phi}{r_1r_3}. \tag{6}$$

By (4) and (5), $\mathbf s_1$ lies in the plane of the atoms, is perpendicular to its own bond and points away from the other bond. By (6), a small step $\ell$ of atom 1 in this direction opens the angle by $\ell/r_1$. The vector $\mathbf s_3$ has the corresponding properties. Since all s-vectors lie in the plane, displacements normal to it change none of the three coordinates to first order.

## Problem 3. Rigid motions

*Show that $S=0$ if and only if the displacement is a rigid translation or rotation, or a sum of the two.*

**Solution.** To first order a rigid displacement has the form $\boldsymbol\rho_a=\mathbf d+\boldsymbol\theta\times\mathbf R_a$, with a translation $\mathbf d$ and a rotation vector $\boldsymbol\theta$. In (1) it gives

$$S_t=\mathbf d\cdot\sum_a\mathbf s_{ta}+\boldsymbol\theta\cdot\sum_a\mathbf R_a\times\mathbf s_{ta}.$$

This vanishes for every $\mathbf d$ and $\boldsymbol\theta$ if

$$\sum_a\mathbf s_{ta}=\mathbf 0,\qquad \sum_a\mathbf R_a\times\mathbf s_{ta}=\mathbf 0 . \tag{7}$$

The first condition can be read from (2) and (4). It makes the second sum independent of the origin, which we place at atom 2. For the stretch $r_1$ the second sum is then $r_1\mathbf e_1\times\mathbf e_1=\mathbf 0$, and likewise for $r_3$. For the bend it is

$$r_1\mathbf e_1\times\mathbf s_1+r_3\mathbf e_3\times\mathbf s_3=-\frac{\mathbf e_1\times\mathbf e_3+\mathbf e_3\times\mathbf e_1}{\sin\phi}=\mathbf 0 .$$

For the converse, suppose that coefficients $c_t$ satisfy $\sum_t c_t\mathbf s_{ta}=\mathbf 0$ at every atom. At atom 1 this reads $c_{r_1}\mathbf e_1+c_\phi\mathbf s_1=\mathbf 0$. The two vectors are nonzero and perpendicular, so $c_{r_1}=c_\phi=0$, and atom 3 then gives $c_{r_3}=0$. The three sets of s-vectors are thus linearly independent.

The map (1) from nine Cartesian components to three coordinates therefore has rank 3 and a null space of dimension 6. Three atoms that are not collinear have six independent rigid displacements, and these fill the null space.

## Problem 4. The G matrix

*Turn Newton's equations for the atoms into equations for $S$, and find the condition for the normal frequencies.*

**Solution.** By (1) and the chain rule, the force on atom $a$ is $-\sum_{t'}\mathbf s_{t'a}\,\partial V/\partial S_{t'}$. With dots for time derivatives, the acceleration is

$$\ddot{\boldsymbol\rho}_a=-\mu_a\sum_{t'}\mathbf s_{t'a}\,(FS)_{t'} .$$

Take the scalar product with $\mathbf s_{ta}$ and sum over the atoms. The s-vectors are constants, so the left side becomes $\ddot S_t$, and

$$\ddot S=-GFS,\qquad \boxed{G_{tt'}=\sum_a\mu_a\,\mathbf s_{ta}\cdot\mathbf s_{t'a}} \tag{8}$$

The matrix $G$ is symmetric and is fixed by the masses and the equilibrium geometry. An atom contributes to $G_{tt'}$ through its s-vectors for both coordinates, so two coordinates without a common atom have $G_{tt'}=0$.

For any nonzero column of coefficients $c_t$,

$$\sum_{t,t'}c_tG_{tt'}c_{t'}=\sum_a\mu_a\Big|\sum_t c_t\mathbf s_{ta}\Big|^2>0$$

by the linear independence shown in Problem 3. Hence $G$ is positive definite and has an inverse.

In a normal mode, $S$ is a constant column $L$ times a cosine of time with angular frequency $\omega$. With $\lambda=\omega^2$, equation (8) becomes $GFL=\lambda L$, which has a nonzero solution when

$$\det(GF-\lambda\mathbb 1)=0 . \tag{9}$$

The product $GF$ is similar to the symmetric positive definite matrix $G^{1/2}FG^{1/2}$, so its three eigenvalues are real and positive. Each corresponds to a wavenumber $\tilde\nu=\sqrt\lambda/(2\pi c)$, where $c$ is the speed of light.

## Problem 5. Kinetic energy

*Express the vibrational kinetic energy through $G$, and give the meaning of a single element of $G$.*

**Solution.** For any set of atomic velocities, define $P=G^{-1}\dot S$ and write

$$\dot{\boldsymbol\rho}_a=\mu_a\sum_t\mathbf s_{ta}P_t+\mathbf w_a , \tag{10}$$

which defines the remainders $\mathbf w_a$. Taking the scalar product with the s-vectors and summing over the atoms gives

$$\sum_a\mathbf s_{ta}\cdot\mathbf w_a=\dot S_t-(GP)_t=0 .$$

By Problem 3 the $\mathbf w_a$ are a rigid motion. By (7) the first term of (10) carries no linear momentum and no angular momentum, the latter evaluated at the equilibrium positions. This first term is the vibrational part of the velocity.

In the kinetic energy $T=\tfrac12\sum_a m_a|\dot{\boldsymbol\rho}_a|^2$ the cross term is $\sum_tP_t\sum_a\mathbf s_{ta}\cdot\mathbf w_a=0$. What remains is

$$T=T_{\rm vib}+\tfrac12\sum_a m_a|\mathbf w_a|^2,\qquad T_{\rm vib}=\tfrac12P^TGP=\tfrac12\dot S^TG^{-1}\dot S .$$

Thus $P_t=\partial T_{\rm vib}/\partial\dot S_t$ is the momentum conjugate to $S_t$, and $G$ is the inverse mass matrix of the internal coordinates. If atoms at rest receive the impulses $\mathbf s_{t'a}P_{t'}$ belonging to one coordinate $t'$, every coordinate $t$ starts to change at the rate $\dot S_t=G_{tt'}P_{t'}$. An off-diagonal element measures how strongly an impulse along one coordinate sets another in motion.

## Problem 6. The six elements

*Evaluate $G$ for arbitrary masses, bond lengths and angle, and explain the signs of the off-diagonal elements.*

**Solution.** The vectors to be inserted in (8) are these:

| Coordinate | Atom 1 | Atom 2 | Atom 3 |
|---|---|---|---|
| $r_1$ | $\mathbf e_1$ | $-\mathbf e_1$ | $\mathbf 0$ |
| $r_3$ | $\mathbf 0$ | $-\mathbf e_3$ | $\mathbf e_3$ |
| $\phi$ | $\mathbf s_1$ | $-\mathbf s_1-\mathbf s_3$ | $\mathbf s_3$ |

Each element is the sum of the scalar products of two rows, column by column, weighted with the reciprocal masses.

**A stretch with itself.** Each end of the bond contributes a unit vector squared, so the element is the reciprocal of the reduced mass of the bonded pair:

$$G(r_1,r_1)=\mu_1+\mu_2,\qquad G(r_3,r_3)=\mu_3+\mu_2 . \tag{11}$$

**The two stretches.** Their common atom is the apex, which contributes $\mu_2(-\mathbf e_1)\cdot(-\mathbf e_3)$:

$$\boxed{G(r_1,r_3)=\mu_2\cos\phi} \tag{12}$$

**A stretch with the bend.** The sum is $\mu_1\,\mathbf e_1\cdot\mathbf s_1+\mu_2\,\mathbf e_1\cdot(\mathbf s_1+\mathbf s_3)$. By (5) both terms with $\mathbf e_1\cdot\mathbf s_1$ vanish, which leaves $\mu_2\,\mathbf e_1\cdot\mathbf s_3$. The other bond follows by exchange of indices:

$$\boxed{G(r_1,\phi)=-\frac{\mu_2\sin\phi}{r_3},\qquad G(r_3,\phi)=-\frac{\mu_2\sin\phi}{r_1}} \tag{13}$$

**The bend with itself.** The sum is $\mu_1|\mathbf s_1|^2+\mu_3|\mathbf s_3|^2+\mu_2|\mathbf s_1+\mathbf s_3|^2$, and (6) turns it into

$$\boxed{G(\phi,\phi)=\frac{\mu_1}{r_1^2}+\frac{\mu_3}{r_3^2}+\mu_2\left(\frac1{r_1^2}+\frac1{r_3^2}-\frac{2\cos\phi}{r_1r_3}\right)} \tag{14}$$

The signs follow from the impulse picture of Problem 5. An impulse that stretches bond 1 sends the apex along $-\mathbf e_1$. For an obtuse angle this velocity has a component toward atom 3 and shortens bond 3, so (12) is negative. The element vanishes at a right angle and is positive for an acute angle.

The same impulse leaves the direction of bond 1 unchanged. The velocity of the apex has a component across bond 3, proportional to $\sin\phi$, which turns that bond so that the angle closes. The lever arm is $r_3$, and for this reason $G(r_1,\phi)$ is negative and contains the length of the *other* bond.

If the three atoms belong to a larger structure, every further atom has zero s-vectors for $r_1$, $r_3$ and $\phi$. Equations (11) to (14) then keep their form, and the additional coordinates add rows and columns to $G$.

## Problem 7. A symmetric bridge

*For a unit X–Y–X with $\mu_1=\mu_3=\mu_X$, $\mu_2=\mu_Y$ and $r_1=r_3=r$, bring $G$ to block form. Solve (9) for the potential*

$$V=\tfrac12k\left(\Delta r_1^2+\Delta r_3^2\right)+\tfrac12k_b\,(r\Delta\phi)^2 . \tag{15}$$

**Solution.** Introduce three coordinates with the dimension of length:

$$S_+=\frac{\Delta r_1+\Delta r_3}{\sqrt2},\qquad S_b=r\Delta\phi,\qquad S_-=\frac{\Delta r_1-\Delta r_3}{\sqrt2}.$$

Write this transformation as $S'=US$. By (1) the s-vectors combine with the same coefficients as the coordinates, so (8) gives $G'=UGU^T$. The elements joining $S_-$ to the other two coordinates are proportional to $G(r_1,r_1)-G(r_3,r_3)$ and $G(r_1,\phi)-G(r_3,\phi)$, and both differences are zero. The remaining elements are

$$\begin{aligned}G_{++}&=\mu_X+\mu_Y(1+\cos\phi), & G_{+b}&=-\sqrt2\,\mu_Y\sin\phi,\\ G_{--}&=\mu_X+\mu_Y(1-\cos\phi), & G_{bb}&=2\mu_X+2\mu_Y(1-\cos\phi).\end{aligned} \tag{16}$$

The determinant of the $2\times2$ block is independent of the angle:

$$G_{++}G_{bb}-G_{+b}^2=2\left[(\mu_X+\mu_Y)^2-\mu_Y^2\cos^2\phi-\mu_Y^2\sin^2\phi\right]=2\mu_X(\mu_X+2\mu_Y). \tag{17}$$

In the new coordinates the potential (15) is $\tfrac12k(S_+^2+S_-^2)+\tfrac12k_bS_b^2$. The antisymmetric stretch $S_-$ is therefore a normal mode by itself, with

$$\lambda_-=kG_{--}. \tag{18}$$

With $A=kG_{++}$ and $B=k_bG_{bb}$, the other two eigenvalues satisfy $(\lambda-A)(\lambda-B)=kk_bG_{+b}^2$. The roots are

$$\lambda_{\rm hi,lo}=\tfrac12\left[A+B\pm\sqrt{(A-B)^2+4kk_bG_{+b}^2}\right]. \tag{19}$$

Since $G_{+b}\neq0$ for a bent unit, the square root exceeds $|A-B|$. The stretch–bend element thus pushes one root above the larger of $A$ and $B$ and the other below the smaller. The first row of the eigenvalue equation, $AL_++k_bG_{+b}L_b=\lambda L_+$, gives the composition of either mode:

$$\frac{L_b}{L_+}=\frac{\lambda-A}{k_bG_{+b}} . \tag{20}$$

## Problem 8. s-vectors and G for the Si–O–Si bridge

*Model the Si–O–Si bridge of quartz as a symmetric unit with oxygen at the apex and a given angle of 144°. The given masses are 27.977 amu for $^{28}$Si and 15.995 amu for $^{16}$O. The bond length is an assumed model parameter, 1.6 Å, and results that contain it are those of the model. Evaluate the s-vectors and $G$.*

**Solution.** Put the oxygen atom at the origin and the unit in the $xy$ plane, with the $y$ axis along the bisector and pointing toward the Si–Si line. Then

$$\mathbf e_1=\left(-\sin\tfrac\phi2,\ \cos\tfrac\phi2\right),\qquad \mathbf e_3=\left(\sin\tfrac\phi2,\ \cos\tfrac\phi2\right).$$

With $1+\cos\phi=2\cos^2\frac\phi2$, $1-\cos\phi=2\sin^2\frac\phi2$ and $\sin\phi=2\sin\frac\phi2\cos\frac\phi2$, equation (4) becomes

$$\mathbf s_1=\frac{\left(-\cos\frac\phi2,\ -\sin\frac\phi2\right)}{r},\qquad \mathbf s_3=\frac{\left(\cos\frac\phi2,\ -\sin\frac\phi2\right)}{r},\qquad \mathbf s_2=\frac{\left(0,\ 2\sin\frac\phi2\right)}{r}.$$

The $(x,y)$ components of the s-vectors are:

| Coordinate | Si (atom 1) | O (atom 2) | Si (atom 3) |
|---|---|---|---|
| $r_1$ | (−0.951, 0.309) | (0.951, −0.309) | (0, 0) |
| $r_3$ | (0, 0) | (−0.951, −0.309) | (0.951, 0.309) |
| $\phi$, in Å⁻¹ | (−0.193, −0.594) | (0, 1.19) | (0.193, −0.594) |

Moving the oxygen atom along $+y$ opens the angle and shortens both bonds. Moving it along $+x$ lengthens bond 1, shortens bond 3 by the same amount and leaves the angle unchanged to first order.

The reciprocal masses are $\mu_{\rm Si}$ = 0.03574 amu⁻¹ and $\mu_{\rm O}$ = 0.06252 amu⁻¹, and the angle gives $\cos\phi$ = −0.8090 and $\sin\phi$ = 0.5878. Equations (11) to (14) yield:

| Element | Formula | Value |
|---|---|---|
| $G(r_1,r_1)=G(r_3,r_3)$ | $\mu_{\rm Si}+\mu_{\rm O}$ | 0.0983 amu⁻¹ |
| $G(r_1,r_3)$ | $\mu_{\rm O}\cos\phi$ | −0.0506 amu⁻¹ |
| $G(r_1,\phi)=G(r_3,\phi)$ | $-\mu_{\rm O}\sin\phi/r$ | −0.0230 amu⁻¹ Å⁻¹ |
| $G(\phi,\phi)$ | $2[\mu_{\rm Si}+\mu_{\rm O}(1-\cos\phi)]/r^2$ | 0.116 amu⁻¹ Å⁻² |

The elements (16), with X = Si and Y = O, do not contain the assumed bond length:

| Element | Value in amu⁻¹ |
|---|---|
| $G_{++}$ | 0.0477 |
| $G_{--}$ | 0.149 |
| $G_{+b}$ | −0.0520 |
| $G_{bb}$ | 0.298 |

The negative element $G(r_1,r_3)$ is added in $G_{++}$ and subtracted in $G_{--}$. At this angle it makes $G_{--}$ larger than $G_{++}$ by a factor of 3.12.

## Problem 9. Normal modes of the model bridge

*Treat the bridge of Problem 8 as an isolated three-atom unit with the potential (15) and assumed force constants $k$ = 500 N/m and $k_b$ = 20 N/m. Find the wavenumbers of this model, the effect of each kind of off-diagonal element, and the form of the modes.*

**Solution.** If all off-diagonal elements of $G$ are set to zero, both stretches have $\lambda=kG(r_1,r_1)$ and the bend has $\lambda=B$. Restoring $G(r_1,r_3)$ replaces the two equal eigenvalues by $\lambda_-$ and $A$. Restoring the stretch–bend elements as well gives the full solution (18) and (19). The wavenumbers in cm⁻¹ are:

| Elements of $G$ kept | Highest mode | Middle mode | Lowest mode |
|---|---|---|---|
| Diagonal | 913 | 913 | 318 |
| Diagonal and $G(r_1,r_3)$ | 1124 | 636 | 318 |
| All | 1124 | 655 | 278 |

The potential (15) has no cross terms, so the splitting of the two stretches comes from the kinetic energy. The element $G(r_1,r_3)$ separates them by 488 cm⁻¹. The stretch–bend elements then raise the middle mode by 18.4 cm⁻¹, lower the lowest by 39.9 cm⁻¹ and leave the antisymmetric stretch unchanged.

Equation (20) gives $L_b/L_+$ = −1.35 for the middle mode, in which the angle closes as the bonds lengthen. For the lowest mode it gives 18.6, so there the angle opens as the bonds lengthen. The fraction of the potential energy stored in the bonds is $kL_+^2/(kL_+^2+k_bL_b^2)$, which equals 0.932 for the middle mode and 0.068 for the lowest. By this measure the middle mode is mainly a symmetric stretch and the lowest mainly a bend.

In the antisymmetric mode $P_+=P_b=0$, and by (10) each atom moves along its s-vector for $S_-$. For oxygen this vector is $(\mathbf e_3-\mathbf e_1)/\sqrt2$, which is parallel to the Si–Si line and has the squared length $1-\cos\phi$. The oxygen atom has the kinetic energy $\tfrac12\mu_{\rm O}(1-\cos\phi)P_-^2$ out of a total of $\tfrac12G_{--}P_-^2$. Its share is 0.760, whatever the values of $k$, $k_b$ and $r$.

## Problem 10. Oxygen substitution and the bridge angle

*Replace $^{16}$O in the isolated bridge by $^{18}$O, of given mass 17.999 amu, and mark the new quantities with a star. Take the potential and the equilibrium geometry to be independent of the nuclear masses, as in the Born–Oppenheimer approximation. Find the shifts, and show that the shift of the antisymmetric stretch determines $\phi$.*

**Solution.** The substitution changes $\mu_{\rm O}$ to $\mu_{\rm O}^*$ = 0.05556 amu⁻¹ and leaves $F$ unchanged. Equations (16), (18) and (19) give these model wavenumbers in cm⁻¹:

| Mode | $^{16}$O | $^{18}$O | Shift |
|---|---|---|---|
| Antisymmetric stretch | 1123.9 | 1075.3 | -48.6 |
| Mainly symmetric stretch | 654.5 | 642.3 | -12.2 |
| Mainly bend | 278.0 | 270.7 | -7.3 |

Two ratios are independent of the assumed force constants. Exchange of the silicon atoms reverses the sign of $S_-$ and preserves $S_+$ and $S_b$. Any harmonic potential that is invariant under this exchange therefore has no term in $S_-S_+$ or $S_-S_b$, and its $F$ has the same block form as $G$.

In each block the product of the eigenvalues is $\det G\,\det F$, and $\det F$ cancels between the two isotopic forms. For the $2\times2$ block, (17) gives

$$\frac{\tilde\nu_{\rm hi}^*\,\tilde\nu_{\rm lo}^*}{\tilde\nu_{\rm hi}\,\tilde\nu_{\rm lo}}=\sqrt{\frac{\mu_{\rm Si}+2\mu_{\rm O}^*}{\mu_{\rm Si}+2\mu_{\rm O}}} ,$$

which equals 0.9557 at every bridge angle. For the antisymmetric stretch,

$$\eta=\left(\frac{\tilde\nu_-^*}{\tilde\nu_-}\right)^2=\frac{\mu_{\rm Si}+\mu_{\rm O}^*(1-\cos\phi)}{\mu_{\rm Si}+\mu_{\rm O}(1-\cos\phi)} , \tag{21}$$

which equals 0.91540 at 144°. Multiplying by the denominator gives an equation linear in $1-\cos\phi$, with the solution

$$\cos\phi=1-\frac{\mu_{\rm Si}(1-\eta)}{\eta\,\mu_{\rm O}-\mu_{\rm O}^*} .$$

The cosine is monotonic for $0<\phi<\pi$, so the two wavenumbers and the masses fix the angle of the isolated symmetric bridge. The sensitivity follows from differentiating (21):

$$\frac{d\eta}{d\phi}=\frac{\mu_{\rm Si}(\mu_{\rm O}^*-\mu_{\rm O})\sin\phi}{G_{--}^2} .$$

At 144° this derivative is −0.00660 per radian. An error $\delta\tilde\nu$ in $\tilde\nu_-^*$, with $\tilde\nu_-$ held fixed, changes $\eta$ by $2\sqrt\eta\,\delta\tilde\nu/\tilde\nu_-$ to first order, and the resulting error in the angle has the size

$$|\delta\phi|=\frac{2\sqrt\eta\,|\delta\tilde\nu|}{\tilde\nu_-\,|d\eta/d\phi|} .$$

For the model Si–O–Si bridge, a given error of 0.1 cm⁻¹ in the $^{18}$O wavenumber thus moves the inferred angle by 1.5°.